Dear colleague,

The magnetic resonance of a ground Kramers doublet can be read from the difference in absorption between the two circular polarisations. Five problems derive this signal and apply it to the F centre in KBr.

The conventions are these. The field $B$ and the direction of the light lie along $+z$. Absorption of $\sigma^\pm$ light changes the orbital quantum number $m_l$ by $\pm1$. The spin Zeeman energy is $g\mu_B B S_z$ with $g>0$. The optical depth $\tau$ is defined by $I=I_0e^{-\tau}$, and differences are taken as $\sigma^+$ minus $\sigma^-$.

\section*{Problem 1. Polarisation of the doublet}

Independent spins $1/2$ are in equilibrium with a lattice at temperature $T$. Let $n_-$ and $n_+$ be the fractions with $m=-1/2$ and $m=+1/2$. Find $P=n_--n_+$ and $\langle S_z\rangle$.

\textbf{Solution.} The level energies are $\pm g\mu_BB/2$. The Boltzmann weights give
\begin{equation}
P_0=\frac{e^{g\mu_BB/2k_BT}-e^{-g\mu_BB/2k_BT}}{e^{g\mu_BB/2k_BT}+e^{-g\mu_BB/2k_BT}}=\tanh\frac{g\mu_BB}{2k_BT}.
\end{equation}
For any populations $\langle S_z\rangle=(n_+-n_-)/2=-P/2$. At resonance with microwaves of frequency $\nu$, $g\mu_BB=h\nu$, so that $P_0=\tanh(h\nu/2k_BT)$ and $g$ drops out.

\section*{Problem 2. First moments of the two bands}

The ground orbital is $s$-like and the excited orbitals form a $p$-like triplet with
\begin{equation}
H_e=E_c+\lambda\,\mathbf L\cdot\mathbf S+\mu_BB(g_LL_z+gS_z)+V .
\end{equation}
Here $V$ is the coupling to a lattice that stays frozen during absorption. It is a spin-independent, real symmetric matrix in the basis $p_x,p_y,p_z$, and its distribution is the same for both ground spins. Find the difference $\delta=\bar E_+-\bar E_-$ of the mean transition energies, weighted by line strength.

\textbf{Solution.} The dipole operator leaves the spin alone: $D_\pm|s,m\rangle=d_\pm|{\pm1},m\rangle$ with $|d_+|=|d_-|$. Summing over all final eigenstates by closure gives
\begin{equation}
\bar E_\pm(m)=\langle\pm1,m|H_e|{\pm1},m\rangle-g\mu_BBm .
\end{equation}
The spin Zeeman terms cancel. In $\mathbf L\cdot\mathbf S$ the diagonal part is $L_zS_z$, which contributes $\pm\lambda m$. The lattice contributes $(V_{xx}+V_{yy})/2$ to both polarisations and leaves the difference. Averaging $m$ over the ground populations yields
\begin{equation}
\delta=2g_L\mu_BB+2\lambda\langle S_z\rangle=2g_L\mu_BB-\lambda P .
\end{equation}
The eigenvalues of $\lambda\,\mathbf L\cdot\mathbf S$ are $\lambda/2$ for $j=3/2$ and $-\lambda$ for $j=1/2$. With the signed splitting $\Delta=E_{3/2}-E_{1/2}=3\lambda/2$,
\begin{equation}
\delta=2g_L\mu_BB-\tfrac23\Delta P .
\end{equation}
The second term is the paramagnetic part. The first does not depend on the ground-state populations.

\section*{Problem 3. The signal at one photon energy}

Let $V$ now shift all three orbitals equally, with a Gaussian distribution of zero mean and standard deviation $\sigma$. The refractive index is constant across the band. Find $\Delta\tau=\tau_+-\tau_-$ to first order in the level displacements divided by $\sigma$, and the resulting contrast in transmitted light.

\textbf{Solution.} Let $G(E)$ be the normalised Gaussian centred at $E_c$. Each polarisation has a line-strength spectrum $S_\pm(E)=\sum_iw_i^\pm G(E-\epsilon_i)$, with weights that sum to one and displacements $\epsilon_i$. To first order,
\begin{equation}
S_\pm=G-(\bar E_\pm-E_c)\,G',\qquad S_+-S_-=-\delta\,G'.
\end{equation}
The optical depth is proportional to $E\,S_\pm(E)$. Since $G'=-(E-E_c)G/\sigma^2$, the factor $E$ cancels in the ratio to the unsplit optical depth $\tau(E)$:
\begin{equation}
\Delta\tau(E)=\tau(E)\,\frac{E-E_c}{\sigma^2}\,\delta .
\end{equation}
For equal incident intensities the contrast is
\begin{equation}
C=\frac{I_--I_+}{I_-+I_+}=\tanh\frac{\Delta\tau}{2}.
\end{equation}

The spin part can be checked without the expansion. With the Zeeman displacements set to zero, $\sigma^+$ light takes $m=+1/2$ to $j=3/2$ alone. It takes $m=-1/2$ to $j=3/2$ with weight $1/3$ and to $j=1/2$ with weight $2/3$. For $\sigma^-$ the two spins exchange roles. Hence
\begin{equation}
S_+-S_-=-\tfrac23P\left[G(E-\lambda/2)-G(E+\lambda)\right],
\end{equation}
whose first-order term is $\lambda PG'$, in agreement with $\delta=-\lambda P$.

\section*{Problem 4. Microwaves and recovery}

Lattice relaxation moves spins up at rate $w_\uparrow$ and down at rate $w_\downarrow$. Resonant microwaves add a rate $W$ per spin in each direction, equal for all centres. The lattice temperature stays fixed, and the probe light leaves the populations unchanged. Find $P$ under steady microwaves and after they are switched off.

\textbf{Solution.} The upper level obeys
\begin{equation}
\dot n_+=w_\uparrow n_--w_\downarrow n_++W(n_--n_+).
\end{equation}
With $n_\pm=(1\mp P)/2$ and $\dot P=-2\dot n_+$,
\begin{equation}
\dot P=-\frac{P-P_0}{T_1}-2WP,\qquad \frac1{T_1}=w_\uparrow+w_\downarrow,\qquad P_0=\frac{w_\downarrow-w_\uparrow}{w_\downarrow+w_\uparrow}.
\end{equation}
Detailed balance, $w_\uparrow/w_\downarrow=e^{-g\mu_BB/k_BT}$, returns the $P_0$ of Problem 1. The steady state is
\begin{equation}
P_s=\frac{P_0}{1+s},\qquad s=2WT_1 .
\end{equation}
If the microwaves are switched on at $t=0$ with $P=P_0$, then
\begin{equation}
P(t)=\frac{P_0}{1+s}\left[1+s\,e^{-(1+s)t/T_1}\right].
\end{equation}
If they are switched off at $t=0$ from the steady state, then
\begin{equation}
P(t)=P_0\left[1-\frac{s}{1+s}\,e^{-t/T_1}\right].
\end{equation}
The recovery time is thus $T_1$ whatever the microwave power, while the onset time is $T_1/(1+s)$. The ratio of the two times gives you $s$ independently of the signal amplitude.

Inserting $P_s$ in $\delta$ gives the drop in dichroism that marks the resonance:
\begin{equation}
\Delta\tau_{\rm off}-\Delta\tau_{\rm on}=-\frac23\,\Delta\,\tau(E)\,\frac{E-E_c}{\sigma^2}\,\frac{s}{1+s}\,\tanh\frac{g\mu_BB}{2k_BT}.
\end{equation}

\section*{Problem 5. The F centre in KBr}

Treat the F centre, one electron bound at a bromide vacancy, by the model above. The crystal is 1 mm thick and held at 2 K. The microwave frequency is 35 GHz, and the probe energy is $E=E_c+\sigma$. Find the resonance field, the dichroism with and without microwaves, and its value 20 s after they are switched off.

The assumed model parameters are $g=$ 2, $g_L=$ 1, $\Delta=$ −20 meV and $\sigma=$ 70 meV. Also assumed are a cross section of 5 \AA$^2$ at the probe energy, F centres on 0.0001 percent of the anion sites, $T_1=$ 10 s and $W=$ 0.15 s$^{-1}$.

\textbf{Solution.} The resonance field is $B=h\nu/g\mu_B=$ 1.25 T, and the equilibrium polarisation is $P_0=$ 0.397. The paramagnetic part of $\delta$ is 5.29 meV and the orbital Zeeman part is 0.145 meV.

The rock-salt cell holds four anion sites. Its lattice constant is 6.6 \AA{} (compiled value at 300 K, Wikipedia), used here unchanged for the cold crystal. The density of centres is then 1.39 × 10¹⁶ cm$^{-3}$, and the optical depth at the probe energy is $\tau=$ 0.696.

The saturation parameter is $s=2WT_1=$ 3, so the microwaves multiply the paramagnetic part by 0.250. At $E=E_c+\sigma$ the dichroism is $\Delta\tau=\tau\delta/\sigma$, which gives

\begin{center}
\begin{tabular}{lcc}
State & $\Delta\tau$ & Contrast $C$\\
\hline
No microwaves & 0.0540 & 0.0270\\
Steady microwaves & 0.0146 & 0.00729\\
20 s after switch-off & 0.0487 & 0.0243
\end{tabular}
\end{center}

The resonance therefore lowers $\Delta\tau$ by 0.0394. The orbital Zeeman part, 0.00144 in $\Delta\tau$, remains at any microwave power and must be subtracted before you form the ratio $1/(1+s)$.

The unexpanded expression of Problem 3 tests the expansion for these parameters. Relative to it, the first-order spin signal is too large by 0.95 percent. These signals belong to the model with its assumed parameters. In that model the depth of the dip yields $s$, and the recovery after switch-off yields $T_1$.